# Open-Circuit Voltage of a Mixed-Conducting Oxide Scale: test program

```python
"""
Result under test: open-circuit voltage of a mixed-conducting oxide scale,
    E = (1/4F) * integral of t_ion d(mu_O2), inner face to outer face.
E      : potential of outer lead minus inner lead (identical metals)
t_ion  : (cation + anion conductivity) / total conductivity
mu_O2  : chemical potential per mole of O2; F is the Faraday constant
eta_k  : electrochemical potential per mole of carrier k
Example model: sigma_p/sigma_ion = (p/p_p)^(1/4),
               sigma_n/sigma_ion = (p/p_n)^(-1/4), p = O2 pressure in bar.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

R = const.R
F = const.physical_constants["Faraday constant"][0]
q = const.e
kB = const.k

# ---------- Symbolic elimination for a general oxide M_a O_b ----------
a, b, sM, sO, sE, cross = sp.symbols("a b sM sO sE cross", positive=True)
gM, gO, ge, gmu, gmuM = sp.symbols("gM gO ge gmu gmuM", real=True)
z = 2 * b / a
# Minus the gradients of eta divided by z_k; the factor 1/F cancels at zero current.
force_M, force_O, force_e = -gM / z, gO / 2, ge
current_M = sM * force_M
current_O = sO * force_O + cross * force_e
current_e = cross * force_O + sE * force_e
solution = sp.solve(
    [gO - gmu / 2 - 2 * ge,
     gM - gmuM + z * ge,
     a * gmuM + b * gmu / 2,
     current_M + current_O + current_e],
    [gM, gO, ge, gmuM], dict=True)[0]
expected = -gmu / 4 * (sM + sO + cross) / (sM + sO + sE + 2 * cross)
assert sp.simplify(solution[ge] - expected) == 0
wagner_slope = -gmu / 4 * (sM + sO) / (sM + sO + sE)
assert sp.simplify(solution[ge].subs(cross, 0) - wagner_slope) == 0

# ---------- Drift-diffusion from carrier concentrations ----------
# Dimensionless case: divalent vacancies v, electrons n, holes h, acceptors A.
# Neutrality: 2v + h = A + n; n*h is constant; p_O2^(1/2)*v*n^2 is constant.
NH = 0.01
N_START, N_END = 3.0, NH / 0.7


def drift_voltage(power, bump=0.0, diff=(1.0, 4.0, 2.0)):
    """Return voltage from carrier fluxes and local Wagner sum, units RT/F."""
    x = np.linspace(0.0, 1.0, 20001)
    n = np.exp(np.log(N_START) + x**power * np.log(N_END / N_START))
    h = NH / n
    v = (1.0 + bump * 4 * x * (1 - x) + n - h) / 2
    dv, dn, dh = diff
    vm, nm, hm = [(y[1:] + y[:-1]) / 2 for y in (v, n, h)]
    sigma = 4 * dv * vm + dn * nm + dh * hm
    dpsi = (-2 * dv * np.diff(v) + dn * np.diff(n) - dh * np.diff(h)) / sigma
    voltage = dpsi.sum() - np.log(n[-1] / n[0])
    log_oxygen = -2 * np.log(v) - 4 * np.log(n)
    local_sum = np.sum(4 * dv * vm / sigma * np.diff(log_oxygen)) / 4
    return voltage, local_sum


def log_oxygen_of(log_n):
    n = np.exp(log_n)
    return -2 * np.log((1 + n - NH / n) / 2) - 4 * log_n


def test_transference(log_oxygen):
    log_n = brentq(lambda y: log_oxygen_of(y) - log_oxygen,
                   np.log(N_END) - 1e-6, np.log(N_START) + 1e-6)
    n = np.exp(log_n)
    ion = 4 * (1 + n - NH / n) / 2
    return ion / (ion + 4 * n + 2 * NH / n)


ox_start, ox_end = log_oxygen_of(np.log(N_START)), log_oxygen_of(np.log(N_END))
test_integral = quad(test_transference, ox_start, ox_end, epsabs=1e-9)[0] / 4
drift_linear = drift_voltage(1)[0]
drift_cubic = drift_voltage(3)[0]
assert abs(drift_linear - test_integral) < 1e-5
assert abs(drift_cubic - test_integral) < 1e-5
ion_only = drift_voltage(1, diff=(1.0, 0.0, 0.0))[0]
electron_only = drift_voltage(1, diff=(0.0, 4.0, 2.0))[0]
assert abs(ion_only - (ox_end - ox_start) / 4) < 1e-5
assert abs(electron_only) < 1e-5
graded_linear = drift_voltage(1, bump=8.0)
graded_cubic = drift_voltage(3, bump=8.0)
assert abs(graded_linear[0] - graded_linear[1]) < 1e-5
assert abs(graded_cubic[0] - graded_cubic[1]) < 1e-5
assert abs(graded_linear[0] - graded_cubic[0]) > 0.01

# ---------- Alumina-scale example: rough, round model parameters ----------
T = 1400.0                 # K
p_in, p_out = 1e-28, 0.2   # bar
p_n, p_p = 1e-25, 0.1      # bar, electronic/ionic crossover pressures
sigma_ion = 1e-8           # S/cm
thickness = 5e-4           # cm
area = 1.0                 # cm^2
meter_resistance = 1e7     # ohm
thermal_voltage = R * T / F
r = (p_n / p_p)**0.25


def transference(p, pn=p_n, pp=p_p, coupling=0.0):
    electronic = (p / pp)**0.25 + (p / pn)**-0.25
    c = coupling * np.sqrt(electronic)
    return (1 + c) / (1 + electronic + 2 * c)


def emf(inner=p_in, outer=p_out, pn=p_n, pp=p_p, coupling=0.0):
    integral = quad(lambda y: transference(np.exp(y), pn, pp, coupling),
                    np.log(inner), np.log(outer),
                    epsabs=1e-10, epsrel=1e-10, limit=300)[0]
    return thermal_voltage * integral / 4


nernst = thermal_voltage * np.log(p_out / p_in) / 4
E = emf()
u_in, u_out = (p_in / p_p)**0.25, (p_out / p_p)**0.25
root = np.sqrt(1 - 4 * r)


def primitive(u):
    return np.log((2 * u + 4 * r / (1 + root)) / (2 * u + 1 + root)) / root


E_closed = thermal_voltage * (primitive(u_out) - primitive(u_in))
E_two_logs = thermal_voltage * (np.log((u_out + r) / (u_in + r))
                                + np.log((1 + u_in) / (1 + u_out)))
assert abs(E - E_closed) < 1e-8
assert abs(E - E_two_logs) < 1e-4


def steady_scale(load_fraction=0.0):
    """Solve separate ionic and electronic current laws through the scale.

    load_fraction is net current / ionic current. The scaled distance is
    ionic current * distance / (sigma_ion * RT/F).
    """
    m_start, m_end = np.log(u_in), np.log(u_out)

    def slopes(_, state):
        electronic = np.exp(state[0]) + r * np.exp(-state[0])
        electron_slope = -(1 - load_fraction) / electronic
        return [1 - electron_slope, electron_slope, 1 / (1 + electronic)]

    def outer_face(_, state):
        return state[0] - m_end

    outer_face.terminal = True
    outer_face.direction = 1
    result = solve_ivp(slopes, (0, 100), [m_start, 0, 0], method="DOP853",
                       events=outer_face, rtol=1e-10, atol=1e-12)
    assert result.success and len(result.t_events[0]) == 1
    length = result.t_events[0][0]
    final = result.y_events[0][0]
    ionic_current = sigma_ion * thermal_voltage * length / thickness
    resistance = thickness / (sigma_ion * area) * final[2] / length
    return -thermal_voltage * final[1], ionic_current, resistance, length


E_transport, growth_current, scale_resistance, scaled_length = steady_scale()
assert abs(E_transport - E) < 1e-6
assert abs(growth_current * thickness / sigma_ion - (nernst - E)) < 1e-6


def meter_mismatch(fraction):
    voltage, ionic_current, _, _ = steady_scale(fraction)
    return voltage - fraction * ionic_current * area * meter_resistance


load_fraction = brentq(meter_mismatch, 1e-6, 0.5, xtol=1e-11)
loaded_voltage, _, loaded_resistance, _ = steady_scale(load_fraction)
meter_drop = E - loaded_voltage
simple_drop = E * scale_resistance / (scale_resistance + meter_resistance)
# The simple estimate keeps the unloaded profile, hence a few-percent tolerance.
assert abs(meter_drop / simple_drop - 1) < 0.05
exact_drop = E * loaded_resistance / (loaded_resistance + meter_resistance)
assert abs(meter_drop - exact_drop) < 1e-6

# ---------- Growth and size of neglected effects ----------
molar_volume = 26.0        # cm^3/mol Al2O3, rough
growth_rate = growth_current * molar_volume / (6 * F)  # cm/s
growth_hours = thickness / (2 * growth_rate) / 3600
shift_n = emf(pn=10 * p_n) - E
shift_p = emf(pp=p_p / 10) - E
shift_surface = emf(outer=p_out / 10) - E
shift_plus = emf(coupling=0.1) - E
shift_minus = emf(coupling=-0.1) - E

mobility = 1.0             # cm^2/(V s), rough, electrons and holes
acceptors = 1e18           # cm^-3, rough
relative_permittivity = 10.0
sigma_n_in = sigma_ion * (p_in / p_n)**-0.25
sigma_p_out = sigma_ion * (p_out / p_p)**0.25
electron_density = sigma_n_in / (q * mobility)
hole_density = sigma_p_out / (q * mobility)
vacancies = acceptors / 2
oxygen_sites = 3 * const.N_A / molar_volume
debye = np.sqrt(relative_permittivity * const.epsilon_0 * kB * T
                / (4 * q**2 * vacancies * 1e6))
band_density = 2 * (2 * np.pi * const.m_e * kB * T / const.h**2)**1.5 / 1e6
sigma_pair = sigma_ion * np.sqrt(r)
implied_gap = 2 * kB * T / q * np.log(q * mobility * band_density / sigma_pair)
minimum_electronic = 2 * np.sqrt(r)
decade_length = (thickness * np.log(10) / 4 * minimum_electronic
                 / (1 + minimum_electronic) / scaled_length)
heat_flux, heat_conductivity, seebeck = 10.0, 0.06, 1e-3
temperature_drop = heat_flux * thickness / heat_conductivity


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Drift-diffusion test voltage, linear profile", drift_linear, "RT/F", 7)
show("Drift-diffusion test voltage, cubic profile", drift_cubic, "RT/F", 7)
show("Transference integral for that test", test_integral, "RT/F", 7)
show("Graded doping, linear profile", graded_linear[0], "RT/F")
show("Graded doping, cubic profile", graded_cubic[0], "RT/F")
show("Temperature", T, "K")
show("Inner O2 pressure", p_in, "bar")
show("Outer O2 pressure", p_out, "bar")
show("Electron crossover pressure p_n", p_n, "bar")
show("Hole crossover pressure p_p", p_p, "bar")
show("Ionic conductivity", sigma_ion, "S/cm")
show("Scale thickness", thickness * 1e4, "um")
show("RT/F", thermal_voltage, "V")
show("Parameter r", r)
show("Parameter u at inner face", u_in)
show("Parameter u at outer face", u_out)
show("O2 chemical potential difference", 4 * F * nernst / 1000, "kJ/mol")
show("t_ion at inner face", transference(p_in))
show("t_ion at outer face", transference(p_out))
show("Largest t_ion in scale", 1 / (1 + minimum_electronic))
show("Nernst voltage", nernst, "V", 6)
show("Open-circuit voltage, quadrature", E, "V", 7)
show("Open-circuit voltage, closed form", E_closed, "V", 7)
show("Open-circuit voltage, two-log approximation", E_two_logs, "V", 7)
show("Open-circuit voltage, transport solution", E_transport, "V", 7)
show("Open-circuit voltage converted", E * 1000, "mV", 5)
show("Mean t_ion", E / nernst)
show("Internal ionic current density", growth_current * 1e6, "uA/cm2")
show("Molar volume of alumina, rough", molar_volume, "cm3/mol")
show("Growth rate at this thickness", growth_rate * 1e7 * 3600, "nm/h")
show("Parabolic growth time to this thickness", growth_hours, "h")
show("Shift if p_n is ten times larger", shift_n * 1000, "mV", 4)
show("Shift if p_p is ten times smaller", shift_p * 1000, "mV", 4)
show("Shift if surface O2 is ten times lower", shift_surface * 1000, "mV", 4)
show("Shift for +10% cross coupling", shift_plus * 1000, "mV", 4)
show("Shift for -10% cross coupling", shift_minus * 1000, "mV", 4)
show("Contact area", area, "cm2")
show("Meter resistance", meter_resistance / 1e6, "Mohm")
show("Scale resistance", scale_resistance / 1000, "kohm", 4)
show("Meter loading drop, transport solution", meter_drop * 1000, "mV", 4)
show("Meter loading drop, simple estimate", simple_drop * 1000, "mV", 4)
show("Assumed heat flux", heat_flux, "W/cm2")
show("Assumed thermal conductivity", heat_conductivity, "W/(cm K)")
show("Assumed Seebeck coefficient", seebeck * 1000, "mV/K")
show("Thermal voltage error", seebeck * temperature_drop * 1000, "mV", 2)
show("Assumed electronic mobility", mobility, "cm2/(V s)")
show("Assumed acceptor density", acceptors, "cm^-3")
show("Electron density at inner face", electron_density, "cm^-3", 2)
show("Hole density at outer face", hole_density, "cm^-3", 2)
show("Vacancy fraction of oxygen sites", vacancies / oxygen_sites, "", 2)
show("Electron density / band-state density",
     electron_density / band_density, "", 2)
show("Assumed relative permittivity", relative_permittivity)
show("Debye length", debye * 1e9, "nm", 2)
show("Length per decade of O2 pressure at the steepest point",
     decade_length * 1e7, "nm", 2)
show("Band gap implied by electronic parameters", implied_gap, "eV", 3)
print("ALL CHECKS PASSED")
```

Printed output:

```
Drift-diffusion test voltage, linear profile: 3.914761 RT/F
Drift-diffusion test voltage, cubic profile: 3.914761 RT/F
Transference integral for that test: 3.914761 RT/F
Graded doping, linear profile: 5.4055 RT/F
Graded doping, cubic profile: 5.5162 RT/F
Temperature: 1400 K
Inner O2 pressure: 1e-28 bar
Outer O2 pressure: 0.2 bar
Electron crossover pressure p_n: 1e-25 bar
Hole crossover pressure p_p: 0.1 bar
Ionic conductivity: 1e-08 S/cm
Scale thickness: 5 um
RT/F: 0.12064 V
Parameter r: 1e-06
Parameter u at inner face: 1.7783e-07
Parameter u at outer face: 1.1892
O2 chemical potential difference: 731.74 kJ/mol
t_ion at inner face: 0.15098
t_ion at outer face: 0.45679
Largest t_ion in scale: 0.998
Nernst voltage: 1.89599 V
Open-circuit voltage, quadrature: 1.573375 V
Open-circuit voltage, closed form: 1.573375 V
Open-circuit voltage, two-log approximation: 1.573372 V
Open-circuit voltage, transport solution: 1.573375 V
Open-circuit voltage converted: 1573.4 mV
Mean t_ion: 0.82984
Internal ionic current density: 6.4523 uA/cm2
Molar volume of alumina, rough: 26 cm3/mol
Growth rate at this thickness: 10.432 nm/h
Parabolic growth time to this thickness: 239.64 h
Shift if p_n is ten times larger: -61.2 mV
Shift if p_p is ten times smaller: -42.54 mV
Shift if surface O2 is ten times lower: -36.7 mV
Shift for +10% cross coupling: -18.5 mV
Shift for -10% cross coupling: 20.33 mV
Contact area: 1 cm2
Meter resistance: 10 Mohm
Scale resistance: 26.03 kohm
Meter loading drop, transport solution: 4.096 mV
Meter loading drop, simple estimate: 4.085 mV
Assumed heat flux: 10 W/cm2
Assumed thermal conductivity: 0.06 W/(cm K)
Assumed Seebeck coefficient: 1 mV/K
Thermal voltage error: 0.083 mV
Assumed electronic mobility: 1 cm2/(V s)
Assumed acceptor density: 1e+18 cm^-3
Electron density at inner face: 3.5e+11 cm^-3
Hole density at outer face: 7.4e+10 cm^-3
Vacancy fraction of oxygen sites: 7.2e-06
Electron density / band-state density: 1.4e-09
Assumed relative permittivity: 10
Debye length: 5.8 nm
Length per decade of O2 pressure at the steepest point: 2.1 nm
Band gap implied by electronic parameters: 7 eV
ALL CHECKS PASSED
```
